# Wrapped Coordinates, Unwrapped Hops and the Long-Time Diffusion Coefficient: test program

```python
"""
Result under test: for a lattice walker in a periodic cell, the mean-square
displacement (MSD) from wrapped coordinates saturates at a cell-size limit,
while the MSD from accumulated signed hops grows as 4 D t in two dimensions.

Symbols: k = hop rate to each neighbour, a = site spacing, D = k a^2,
L = sites per cell side (odd), kt = dimensionless time k*t.
Per axis, in units of a^2, averaged over uniformly random start sites:
  raw wrapped difference  W = (L^2-1)/6 - (1/2) sum_q exp(-4 kt s^2)/s^2
  minimum image           M = (L^2-1)/12
                              + (1/2) sum_q (-1)^q cos(pi q/L) exp(-4 kt s^2)/s^2
  with s = sin(pi q/L), q = 1..L-1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ive


def minimum_image(difference, L):
    half = (L - 1) // 2
    return (difference + half) % L - half


def raw_formula(kt, L):
    q = np.arange(1, L)
    s2 = np.sin(np.pi * q / L) ** 2
    return (L**2 - 1) / 6 - 0.5 * np.sum(np.exp(-4 * kt * s2) / s2)


def image_formula(kt, L):
    q = np.arange(1, L)
    s2 = np.sin(np.pi * q / L) ** 2
    weight = (-1.0) ** q * np.cos(np.pi * q / L)
    return (L**2 - 1) / 12 + 0.5 * np.sum(weight * np.exp(-4 * kt * s2) / s2)


def chain_generator(sites, periodic, double_fraction=0.0):
    """Hop generator in units of k; hops off an open end are rejected."""
    G = np.zeros((sites, sites))
    for i in range(sites):
        for length, rate in ((1, 1 - double_fraction), (2, double_fraction)):
            for sign in (-1, 1):
                j = i + sign * length
                if periodic:
                    j %= sites
                if 0 <= j < sites:
                    G[j, i] += rate
                    G[i, i] -= rate
    return G


def msd_from_definition(kt, L):
    """Average over every start and end site of a periodic ring."""
    P = expm(chain_generator(L, True) * kt)
    site = np.arange(L)
    d = site[:, None] - site[None, :]
    return np.sum(P * d**2) / L, np.sum(P * minimum_image(d, L) ** 2) / L


def folded_probability(m, L, kt):
    """Ring probability as a sum over images of the infinite-lattice one."""
    images = np.abs(m + L * np.arange(-60, 61))
    return np.sum(ive(images, 2 * kt))


# ---- exact lattice tests ----
for size in (5, 9, 21):
    for kt in (0.3, 4.0, 30.0, 200.0):
        raw_def, image_def = msd_from_definition(kt, size)
        assert np.isclose(raw_def, raw_formula(kt, size), rtol=1e-8)
        assert np.isclose(image_def, image_formula(kt, size), rtol=1e-8)
        ring = expm(chain_generator(size, True) * kt)[:, 0]
        folded = [folded_probability(m, size, kt) for m in range(size)]
        assert np.allclose(ring, folded, atol=1e-10)
    for kt in (0.5, 4.0, 20.0):
        dt = 1e-3
        later = np.array(msd_from_definition(kt + dt, size))
        earlier = np.array(msd_from_definition(kt - dt, size))
        slope = (later - earlier) / (2 * dt)
        p_zero = folded_probability(0, size, kt)
        p_far = folded_probability((size - 1) // 2, size, kt)
        assert abs(slope[0] - 2 * (size * p_zero - 1)) < 1e-3
        assert abs(slope[1] - 2 * (1 - size * p_far)) < 1e-3
    early_raw, early_image = msd_from_definition(1e-6, size)
    assert np.isclose(early_raw / 2e-6, size - 1, rtol=1e-4)
    assert np.isclose(early_image / 2e-6, 1, rtol=1e-4)
for size in (8, 20):
    m = np.arange(size)
    assert np.isclose(np.mean(np.minimum(m, size - m) ** 2), (size**2 + 2) / 12)
for kt in (0.5, 5.0, 50.0, 400.0):
    n = np.arange(-600, 601)
    assert np.isclose(np.sum(n**2 * ive(np.abs(n), 2 * kt)), 2 * kt, rtol=1e-8)

# ---- example parameters (rough, oxygen adatom on a Ni(100)-like surface) ----
L = 21
spacing_nm = 0.25
barrier_eV = 0.55
attempt_Hz = 1e13
temperature_K = 500.0
kT_eV = const.k * temperature_K / const.e
rate = attempt_Hz * np.exp(-barrier_eV / kT_eV)
area_unit = spacing_nm**2
D_cm2s = rate * (spacing_nm * 1e-7) ** 2
for kt in (0.5, 5.0, 50.0):
    assert L * folded_probability(0, L, kt) > 1
    assert L * folded_probability((L - 1) // 2, L, kt) < 1

# ---- kinetic Monte Carlo ----
rng = np.random.default_rng(7)
walkers, frames = 10000, 400
frame_time = 1 / rate
wrapped = rng.integers(0, L, (2, walkers))
accumulated = np.zeros((2, walkers), dtype=np.int64)
next_hop = rng.exponential(1 / (4 * rate), walkers)
wrapped_frames = np.zeros((frames + 1, 2, walkers), dtype=np.int32)
true_frames = np.zeros((frames + 1, 2, walkers), dtype=np.int32)
wrapped_frames[0] = wrapped
for frame in range(1, frames + 1):
    now = frame * frame_time
    active = np.flatnonzero(next_hop <= now)
    while active.size:
        axis = rng.integers(0, 2, active.size)
        step = 2 * rng.integers(0, 2, active.size) - 1
        wrapped[axis, active] = (wrapped[axis, active] + step) % L
        accumulated[axis, active] += step
        next_hop[active] += rng.exponential(1 / (4 * rate), active.size)
        active = active[next_hop[active] <= now]
    wrapped_frames[frame] = wrapped
    true_frames[frame] = accumulated

difference = wrapped_frames - wrapped_frames[0]
squares = {
    "unwrapped": np.sum(true_frames**2, axis=1),
    "raw wrapped": np.sum(difference**2, axis=1),
    "minimum image": np.sum(minimum_image(difference, L) ** 2, axis=1),
}
theory = {
    "unwrapped": lambda kt: 4 * kt,
    "raw wrapped": lambda kt: 2 * raw_formula(kt, L),
    "minimum image": lambda kt: 2 * image_formula(kt, L),
}


def mean_and_error(values):
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(len(values))


print(f"Site spacing: {spacing_nm} nm; cell: {L} sites = {L*spacing_nm:.2f} nm")
print(f"Barrier: {barrier_eV} eV; attempt frequency: {attempt_Hz:.1e} 1/s")
print(f"Temperature: {temperature_K:.0f} K; kT = {kT_eV:.5f} eV")
print(f"Hop rate per neighbour k: {rate:.4e} 1/s; 1/k = {1e9/rate:.3f} ns")
print(f"D = k a^2: {D_cm2s:.4e} cm2/s")
print(f"Walkers: {walkers}; run time: {frames*frame_time*1e6:.3f} us")
print("2D MSD in nm2, simulation (theory): unwrapped | raw | min. image")
for frame in (1, 10, 40, 100, 200, 400):
    cells = []
    for name in squares:
        mean, error = mean_and_error(squares[name][frame])
        expected = theory[name](frame)
        assert abs(mean - expected) < 5 * error, (name, frame)
        cells.append(f"{mean*area_unit:.3f} ({expected*area_unit:.3f})")
    print(f"  kt={frame:3d}, t={frame*frame_time*1e6:.4f} us: " + " | ".join(cells))
final_error = mean_and_error(squares["unwrapped"][frames])[1]
print(f"Standard error of last unwrapped MSD: {final_error*area_unit:.2f} nm2")

# ---- diffusivity from the late slope, with errors from independent walkers ----
window = np.arange(200, frames + 1)
centred = window - window.mean()
weights = centred / np.sum(centred**2)
print("D from slope over second half of run (cm2/s):")
for name in squares:
    mean, error = mean_and_error(weights @ squares[name][window])
    expected = weights @ np.array([theory[name](t) for t in window])
    assert abs(mean - expected) < 5 * error, name
    print(f"  {name}: {mean/4*D_cm2s:.2e} +/- {error/4*D_cm2s:.1e}")

for size in (L, 2 * L - 1):
    raw_limit = (size**2 - 1) / 3 * area_unit
    print(f"2D plateaus, L={size}: raw {raw_limit:.3f}, image {raw_limit/2:.3f} nm2")
relaxation = 1 / (4 * np.sin(np.pi / L) ** 2)
departure = brentq(lambda x: image_formula(x, L) / (2 * x) - 0.95, 1, 200)
crossing = brentq(lambda x: raw_formula(x, L) - 2 * x, 1, 200)
print(f"Initial raw slope / true slope: {msd_from_definition(1e-6, L)[0]/2e-6:.2f}")
for label, kt in (("Slowest relaxation time", relaxation),
                  ("Minimum image 5% low at", departure),
                  ("Raw curve crosses true line at", crossing)):
    print(f"{label}: kt = {kt:.2f}, t = {kt/rate*1e6:.4f} us")

# ---- rebuilding paths from stored wrapped frames ----
print("Frame reconstruction: D_frame/D, simulation +/- error (theory)")
for stride in (1, 20, 100):
    stored = wrapped_frames[::stride]
    rebuilt = np.cumsum(minimum_image(np.diff(stored, axis=0), L), axis=0)
    predicted = image_formula(stride, L) / (2 * stride)
    for count in (len(rebuilt) // 2, len(rebuilt)):
        r2 = np.sum(rebuilt[count - 1] ** 2, axis=0)
        mean, error = mean_and_error(r2 / (4 * count * stride))
        assert abs(mean - predicted) < 5 * error, stride
    print(f"  k tau={stride}: {mean:.4f} +/- {error:.4f} ({predicted:.4f})")
    if stride == 1:
        wrong_paths = np.sum(np.any(rebuilt[-1] != true_frames[-1], axis=0))
tail = 2 * np.sum(ive(np.arange((L + 1) // 2, 60), 2.0))
expected_wrong = tail * frames * 2 * walkers
assert wrong_paths <= 2
print(f"Wrong paths at k tau=1: {wrong_paths} (expected number {expected_wrong:.3f})")

# ---- size of neglected effects ----
run_time = frames * frame_time
barrier_error_eV = 0.1
print(f"D factor for {barrier_error_eV} eV barrier error: "
      f"{np.exp(barrier_error_eV/kT_eV):.2f}")

u = const.h * attempt_Hz / (const.k * temperature_K)
tunnel_factor = (u / 2) / np.sin(u / 2)
tunnel_integral = quad(lambda x: np.exp(-x - np.logaddexp(0, -2*np.pi*x/u)),
                       -30, 60, points=[0], limit=200)[0]
assert np.isclose(tunnel_factor, tunnel_integral, rtol=1e-6)
print(f"Tunnelling factor, parabolic barrier of same frequency: {tunnel_factor:.4f}")

double_fraction = 0.05
P = expm(chain_generator(201, False, double_fraction) * 10.0)
moment = np.sum((np.arange(201) - 100) ** 2 * P[:, 100])
assert np.isclose(moment / 20, 1 + 3 * double_fraction, rtol=1e-8)
print(f"D factor if {100*double_fraction:.0f}% of hops are double: {moment/20:.3f}")

coverage = 1 / L**2
near_sites = sum(0 < i*i + j*j <= 4 for i in range(-2, 3) for j in range(-2, 3))
near_chance = 1 - (1 - coverage) ** near_sites
print(f"Coverage of one adatom per cell: {100*coverage:.3f} %")
print(f"Chance of a neighbour within two spacings at one instant: {100*near_chance:.2f} %")

gas_K, pressure_Torr = 300.0, 1e-8
mass = 2 * 15.999 * const.atomic_mass
pressure_Pa = pressure_Torr * const.torr
flux = pressure_Pa / np.sqrt(2 * np.pi * mass * const.k * gas_K)
speed_integral = quad(lambda v: v*np.exp(-v*v/2)/np.sqrt(2*np.pi), 0, 40)[0]
flux_check = (pressure_Pa / (const.k * gas_K) * np.sqrt(const.k * gas_K / mass)
              * speed_integral)
assert np.isclose(flux, flux_check, rtol=1e-6)
arrivals = flux * (L * spacing_nm * 1e-9) ** 2 * run_time
print(f"O2 arrivals per cell and run at {pressure_Torr:.0e} Torr, "
      f"{gas_K:.0f} K gas: {arrivals:.2e}")
print(f"Pressure for one arrival per run: {pressure_Torr/arrivals:.2e} Torr")

escape_barrier = kT_eV * np.log(attempt_Hz * run_time)
print(f"Escape barrier giving one event per run: {escape_barrier:.3f} eV")

terrace_nm = 50.0
terrace_sites = round(terrace_nm / spacing_nm)
terrace_G = chain_generator(terrace_sites, False)
site = np.arange(terrace_sites)
distance2 = (site[:, None] - site[None, :]) ** 2
terrace_msd = np.sum(expm(terrace_G * frames) * distance2) / terrace_sites
terrace_limit = np.sum(expm(terrace_G * 1e5) * distance2) / terrace_sites
assert np.isclose(terrace_limit, (terrace_sites**2 - 1) / 6, rtol=1e-5)
print(f"Free rms displacement per axis at end: "
      f"{np.sqrt(2*frames)*spacing_nm:.2f} nm; terrace: {terrace_nm:.0f} nm")
print(f"MSD across terrace (random start) / free MSD at end: {terrace_msd/(2*frames):.3f}")
print(f"Real plateau across terrace, one axis, random start: {terrace_limit*area_unit:.1f} nm2")
print("ALL CHECKS PASSED")
```

It prints:

```
Site spacing: 0.25 nm; cell: 21 sites = 5.25 nm
Barrier: 0.55 eV; attempt frequency: 1.0e+13 1/s
Temperature: 500 K; kT = 0.04309 eV
Hop rate per neighbour k: 2.8592e+07 1/s; 1/k = 34.975 ns
D = k a^2: 1.7870e-08 cm2/s
Walkers: 10000; run time: 13.990 us
2D MSD in nm2, simulation (theory): unwrapped | raw | min. image
  kt=  1, t=0.0350 us: 0.246 (0.250) | 2.456 (2.500) | 0.246 (0.250)
  kt= 10, t=0.3497 us: 2.468 (2.500) | 6.856 (6.808) | 2.297 (2.337)
  kt= 40, t=1.3990 us: 9.998 (10.000) | 9.137 (9.006) | 4.430 (4.424)
  kt=100, t=3.4975 us: 25.287 (25.000) | 9.254 (9.166) | 4.582 (4.583)
  kt=200, t=6.9950 us: 50.187 (50.000) | 9.194 (9.167) | 4.630 (4.583)
  kt=400, t=13.9899 us: 99.675 (100.000) | 9.239 (9.167) | 4.600 (4.583)
Standard error of last unwrapped MSD: 0.99 nm2
D from slope over second half of run (cm2/s):
  unwrapped: 1.79e-08 +/- 3.3e-10
  raw wrapped: 2.91e-12 +/- 2.3e-11
  minimum image: -1.24e-11 +/- 1.1e-11
2D plateaus, L=21: raw 9.167, image 4.583 nm2
2D plateaus, L=41: raw 35.000, image 17.500 nm2
Initial raw slope / true slope: 20.00
Slowest relaxation time: kt = 11.25, t = 0.3936 us
Minimum image 5% low at: kt = 9.12, t = 0.3190 us
Raw curve crosses true line at: kt = 35.73, t = 1.2495 us
Frame reconstruction: D_frame/D, simulation +/- error (theory)
  k tau=1: 0.9968 +/- 0.0099 (1.0000)
  k tau=20: 0.7463 +/- 0.0074 (0.7287)
  k tau=100: 0.1841 +/- 0.0017 (0.1833)
Wrong paths at k tau=1: 0 (expected number 0.064)
D factor for 0.1 eV barrier error: 10.18
Tunnelling factor, parabolic barrier of same frequency: 1.0394
D factor if 5% of hops are double: 1.150
Coverage of one adatom per cell: 0.227 %
Chance of a neighbour within two spacings at one instant: 2.69 %
O2 arrivals per cell and run at 1e-08 Torr, 300 K gas: 1.38e-05
Pressure for one arrival per run: 7.23e-04 Torr
Escape barrier giving one event per run: 0.808 eV
Free rms displacement per axis at end: 7.07 nm; terrace: 50 nm
MSD across terrace (random start) / free MSD at end: 0.849
Real plateau across terrace, one axis, random start: 416.7 nm2
ALL CHECKS PASSED
```
